# Cation core-level shifts in rocksalt from the charge-potential model: a program that tests the result

```python
"""Charge-potential model for cation core levels in a rocksalt crystal.

Result under test (binding-energy shift from the free neutral atom):
    shift = k*q - M*C*q/d
q : cation charge in units of e       d : nearest-neighbour distance
C : e^2/(4 pi eps0)                   M : Madelung constant of rocksalt
k : C*<1/r> of the valence shell, equal to C*zeta/n for a Slater shell
The shift is checked against eigenvalues of a radial Schroedinger equation
for a single 1s electron in the field of a nucleus and a valence shell, with
the valence count of the neutral atom and then that of the ion. Other core
electrons are left out, and the lattice potential enters only through its
spherical average around the nucleus.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.special import erfc

COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e10   # eV angstrom
BOHR = const.physical_constants["Bohr radius"][0] * 1e10   # angstrom
HARTREE = const.physical_constants["Hartree energy in eV"][0]


def weighted_cube(half_width):
    """Ions around a central cation, spacing 1; boundary ions are shared."""
    axis = np.arange(-half_width, half_width + 1)
    x, y, z = np.meshgrid(axis, axis, axis, indexing="ij")
    w = np.where(np.abs(axis) == half_width, 0.5, 1.0)
    weight = w[:, None, None] * w[None, :, None] * w[None, None, :]
    charge = weight * np.where((x + y + z) % 2 == 0, 1.0, -1.0)
    points = np.stack([x.ravel(), y.ravel(), z.ravel()], axis=1)
    keep = np.any(points != 0, axis=1)
    return points[keep].astype(float), charge.ravel()[keep]


def madelung_cube(half_width):
    points, charge = weighted_cube(half_width)
    return -np.sum(charge / np.linalg.norm(points, axis=1))


def madelung_ewald(alpha=1.5):
    """Ewald sum for alternating unit charges on a simple cubic grid."""
    axis = np.arange(-5, 6)
    x, y, z = np.meshgrid(axis, axis, axis, indexing="ij")
    r = np.sqrt(x**2 + y**2 + z**2).ravel()
    sign = np.where((x + y + z) % 2 == 0, 1.0, -1.0).ravel()
    keep = r > 0
    real_part = np.sum(sign[keep] * erfc(alpha * r[keep]) / r[keep])
    odd = np.pi * np.arange(-9, 10, 2)
    gx, gy, gz = np.meshgrid(odd, odd, odd, indexing="ij")
    g2 = gx**2 + gy**2 + gz**2
    wave_part = np.sum(4 * np.pi / g2 * np.exp(-g2 / (4 * alpha**2)))
    return -(real_part + wave_part - 2 * alpha / np.sqrt(np.pi))


# Madelung constant by two roads
cube_values = {size: madelung_cube(size) for size in (1, 2, 3, 4, 20)}
madelung = cube_values[20]
ewald = madelung_ewald()
assert abs(madelung - ewald) < 1e-5
assert abs(madelung_ewald(1.9) - ewald) < 1e-10

# Partial sums over spheres keep swinging
points, charge = weighted_cube(20)
square = np.rint(np.sum(points**2, axis=1)).astype(int)
terms = np.bincount(square, weights=-charge / np.sqrt(square))
sphere_sums = np.cumsum(terms)
late_sums = sphere_sums[300:361]      # radii below 20: complete shells
assert late_sums.max() - late_sums.min() > 1.0

# Small cube with an eighth of an ion at each corner
corners = np.array([[a, b, c] for a in (-.5, .5)
                    for b in (-.5, .5) for c in (-.5, .5)])
corner_charge = np.sign(np.prod(corners, axis=1)) / 8
assert abs(corner_charge.sum()) < 1e-14
assert np.allclose(corner_charge @ corners, 0, atol=1e-14)
second = np.einsum("i,ij,ik->jk", corner_charge, corners, corners)
assert np.allclose(second, 0, atol=1e-14)
octupole = np.sum(corner_charge * np.prod(corners, axis=1))
assert abs(octupole) > 0.01


def block_potential(distance):
    place = distance * np.ones(3) / np.sqrt(3)
    return np.sum(corner_charge / np.linalg.norm(corners - place, axis=1))


decay_ratio = block_potential(40.0) / block_potential(80.0)
assert abs(decay_ratio - 2**4) < 0.1

# Sphere averages of the lattice potential around the cation
points, charge = weighted_cube(10)
cosines, cosine_weights = np.polynomial.legendre.leggauss(16)
angles = 2 * np.pi * np.arange(32) / 32
sines = np.sqrt(1 - cosines**2)
directions = np.stack([np.outer(sines, np.cos(angles)).ravel(),
                       np.outer(sines, np.sin(angles)).ravel(),
                       np.repeat(cosines, 32)], axis=1)
direction_weights = np.repeat(cosine_weights / 2, 32) / 32


def sphere_average(radius):
    total = 0.0
    for direction, weight in zip(directions, direction_weights):
        gap = np.linalg.norm(points - radius * direction, axis=1)
        total += weight * np.sum(charge / gap)
    return total


sphere_radii = np.array([0.0, 0.1, 0.2, 0.3, 0.4])
averages = np.array([sphere_average(s) for s in sphere_radii])
average_spread = averages.max() - averages.min()
assert average_spread < 1e-8

# Valence shell: density and its electrostatic energy for a core electron
shell_n, zeta = 3, 3.0                       # zeta in 1/angstrom
step = 0.001                                 # bohr
r = step * np.arange(1, 25001)
density = r**(2 * shell_n) * np.exp(-2 * zeta * BOHR * r)
density /= cumulative_trapezoid(density, r)[-1]
inside = cumulative_trapezoid(density, r, initial=0)
inverse = cumulative_trapezoid(density / r, r, initial=0)
shell_energy = inside / r + inverse[-1] - inverse       # hartree
k_onsite = COULOMB * zeta / shell_n
k_quadrature = COULOMB * inverse[-1] / BOHR
assert abs(k_quadrature / k_onsite - 1) < 1e-6
r_valence = COULOMB / k_onsite

# Core electron: nucleus, valence shell and lattice potential
nuclear_charge, neutral_valence = 12, 2.0
core_points = 1000                           # box radius 1 bohr
r_core = r[:core_points]


def core_binding(valence_count, ion_charge=0.0, spacing=None):
    potential = (-nuclear_charge / r_core
                 + valence_count * shell_energy[:core_points])
    if spacing is not None:
        scaled = r_core * BOHR / spacing
        lattice = np.interp(scaled, sphere_radii, averages)
        potential = potential - ion_charge * lattice * BOHR / spacing
    diagonal = 1 / step**2 + potential
    off_diagonal = -0.5 / step**2 * np.ones(core_points - 1)
    level = eigh_tridiagonal(diagonal, off_diagonal, eigvals_only=True,
                             select="i", select_range=(0, 0))[0]
    return -level * HARTREE


neutral_binding = core_binding(neutral_valence)
free_ion_shift = core_binding(neutral_valence - 1) - neutral_binding
assert abs(free_ion_shift - k_onsite) < 2e-3

cases = {"A": (1.0, 2.50), "B": (1.2, 2.20), "short": (1.0, 1.60)}
results = {}
for name, (q, d) in cases.items():
    onsite = k_onsite * q
    lattice_term = -madelung * COULOMB * q / d
    shift = onsite + lattice_term
    eigen_shift = core_binding(neutral_valence - q, q, d) - neutral_binding
    assert abs(eigen_shift - shift) < 2e-3
    results[name] = (onsite, lattice_term, shift, eigen_shift)

critical_distance = madelung * r_valence
assert results["A"][2] > 0 and results["B"][2] > 0
assert results["short"][2] < 0 and cases["short"][1] < critical_distance
assert results["B"][3] < results["A"][3]     # larger charge, smaller shift

print(f"C = e^2/(4 pi eps0): {COULOMB:.4f} eV angstrom")
for m in (1, 2, 3):
    print(f"Sphere sum through squared radius {m}: {sphere_sums[m]:.4f}")
print(f"Late sphere sums, squared radius 300-360: "
      f"min {late_sums.min():.2f}, max {late_sums.max():.2f}")
for size, value in cube_values.items():
    print(f"Cube sum, half-width {size} d: M = {value:.6f}")
print(f"Ewald sum: M = {ewald:.6f}")
print(f"Small-cube octupole sum(q x y z): {octupole:.6f} e d^3")
print(f"Small-cube potential ratio, R = 40 d to 80 d: {decay_ratio:.3f}")
print(f"Spread of sphere averages, radius 0 to 0.4 d: "
      f"{average_spread:.1e} e/(4 pi eps0 d)")
print(f"Shell: n = {shell_n}, zeta = {zeta:.2f} 1/angstrom, "
      f"r_v = {r_valence:.2f} angstrom")
print(f"k from zeta/n: {k_onsite:.4f} eV per e")
print(f"k from quadrature: {k_quadrature:.4f} eV per e")
print(f"Test core: nuclear charge {nuclear_charge}, "
      f"neutral valence count {neutral_valence:.0f}")
print(f"Free ion q = 1, eigenvalue shift: {free_ion_shift:.4f} eV")
for name, (q, d) in cases.items():
    onsite, lattice_term, shift, eigen_shift = results[name]
    print(f"Crystal {name}: q = {q:.1f} e, d = {d:.2f} angstrom")
    print(f"  on-site term: {onsite:.3f} eV")
    print(f"  Madelung term: {lattice_term:.3f} eV")
    print(f"  total shift: {shift:.3f} eV")
    print(f"  shift from core eigenvalues: {eigen_shift:.3f} eV")
    print(f"  Madelung/on-site size: {-100 * lattice_term / onsite:.1f} %")
changes = [results["B"][i] - results["A"][i] for i in range(3)]
print(f"B minus A, on-site: {changes[0]:.3f} eV")
print(f"B minus A, Madelung: {changes[1]:.3f} eV")
print(f"B minus A, total: {changes[2]:.3f} eV")
print(f"Distance of zero shift, M r_v: {critical_distance:.3f} angstrom")
k_wide = COULOMB / (1.1 * r_valence)
wide_shift = k_wide * cases["A"][0] + results["A"][1]
print(f"Crystal A, r_v raised 10 %: k = {k_wide:.3f} eV per e")
print(f"Crystal A, r_v raised 10 %: total shift = {wide_shift:.3f} eV")
print(f"Relative change of shift: "
      f"{100 * (wide_shift / results['A'][2] - 1):.1f} %")
print("OK")
```

Running it gives:

```
C = e^2/(4 pi eps0): 14.3996 eV angstrom
Sphere sum through squared radius 1: 6.0000
Sphere sum through squared radius 2: -2.4853
Sphere sum through squared radius 3: 2.1335
Late sphere sums, squared radius 300-360: min -12.82, max 17.92
Cube sum, half-width 1 d: M = 1.456030
Cube sum, half-width 2 d: M = 1.751769
Cube sum, half-width 3 d: M = 1.747042
Cube sum, half-width 4 d: M = 1.747721
Cube sum, half-width 20 d: M = 1.747565
Ewald sum: M = 1.747565
Small-cube octupole sum(q x y z): 0.125000 e d^3
Small-cube potential ratio, R = 40 d to 80 d: 16.000
Spread of sphere averages, radius 0 to 0.4 d: 4.4e-14 e/(4 pi eps0 d)
Shell: n = 3, zeta = 3.00 1/angstrom, r_v = 1.00 angstrom
k from zeta/n: 14.3996 eV per e
k from quadrature: 14.3996 eV per e
Test core: nuclear charge 12, neutral valence count 2
Free ion q = 1, eigenvalue shift: 14.3995 eV
Crystal A: q = 1.0 e, d = 2.50 angstrom
  on-site term: 14.400 eV
  Madelung term: -10.066 eV
  total shift: 4.334 eV
  shift from core eigenvalues: 4.334 eV
  Madelung/on-site size: 69.9 %
Crystal B: q = 1.2 e, d = 2.20 angstrom
  on-site term: 17.280 eV
  Madelung term: -13.726 eV
  total shift: 3.554 eV
  shift from core eigenvalues: 3.553 eV
  Madelung/on-site size: 79.4 %
Crystal short: q = 1.0 e, d = 1.60 angstrom
  on-site term: 14.400 eV
  Madelung term: -15.728 eV
  total shift: -1.328 eV
  shift from core eigenvalues: -1.328 eV
  Madelung/on-site size: 109.2 %
B minus A, on-site: 2.880 eV
B minus A, Madelung: -3.660 eV
B minus A, total: -0.780 eV
Distance of zero shift, M r_v: 1.748 angstrom
Crystal A, r_v raised 10 %: k = 13.091 eV per e
Crystal A, r_v raised 10 %: total shift = 3.025 eV
Relative change of shift: -30.2 %
OK
```
